# Coating a long hole from one end or from both: verification in Python

```python
# Result under test: a long cylindrical hole fed equally at both ends needs one
# quarter of the leading diffusion-limited exposure of the same hole when blind.
# Symbols: aspect = length/diameter; tau = (impingement flux at mouth)*time/K,
# K = saturation uptake per area; beta = initial sticking probability;
# theta = coverage; r = far-end pressure / near-end pressure.
# The simulation is free-molecular: rings exchange diffusely re-emitted molecules.
# It uses no diffusion coefficient and no assumed front. Lengths in diameters.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

CELLS = 4            # rings per diameter
H = 1.0 / CELLS
FULL = 0.95          # coverage at the worst place that counts as finished


def disk_factor(x):
    """Fraction of diffuse emission from one disk that reaches an equal disk."""
    return (np.sqrt(1 + x * x) - x) ** 2


def exchange(aspect):
    n = int(round(aspect * CELLS))
    k = np.abs(np.subtract.outer(np.arange(n), np.arange(n)))
    gap = np.maximum(k - 1, 0) * H
    g = (disk_factor(gap) - 2 * disk_factor(gap + H)
         + disk_factor(gap + 2 * H)) / (4 * H)
    np.fill_diagonal(g, 1 - 2 * (1 - disk_factor(H)) / (4 * H))
    x = np.arange(n) * H
    near = (disk_factor(x) - disk_factor(x + H)) / (4 * H)
    return g, near, near[::-1].copy()


def setup(aspect, blind, r):
    g, near, far = exchange(aspect)
    n = len(near)
    if not blind:
        return g, near + r * far, np.full(n, 4 * H)
    m = np.zeros((n + 1, n + 1))
    m[:n, :n] = g
    m[:n, n] = far
    m[n, :n] = 4 * H * far
    source = np.append(near, disk_factor(aspect))
    return m, source, np.append(np.full(n, 4 * H), 1.0)


def impingement(m, source, stick):
    return np.linalg.solve(np.eye(len(source)) - m * (1 - stick), source)


def coat(aspect, blind=True, beta=1.0, r=1.0, inert_bottom=False, step=0.4):
    """Return finishing tau and the history of tau and deposited amount."""
    m, source, area = setup(aspect, blind, r)
    active = np.ones(len(source), dtype=bool)
    if inert_bottom:
        active[-1] = False
    theta = np.zeros(len(source))
    tau, taus, amounts = 0.0, [0.0], [0.0]
    for _ in range(20000):
        imp = impingement(m, source, beta * (1 - theta) * active)
        open_sites = active & (theta < FULL)
        dt = step / np.max(beta * imp[open_sites])
        # mean sticking over the step, so that the gas loss equals the uptake
        stick = active * (1 - theta) * (-np.expm1(-beta * imp * dt)) / (imp * dt)
        imp = impingement(m, source, stick)
        new = np.minimum(theta + stick * imp * dt, 1.0)
        low, high = theta[active].min(), new[active].min()
        if high >= FULL:
            end = tau + dt * (FULL - low) / (high - low)
            return end, np.array(taus), np.array(amounts)
        theta, tau = new, tau + dt
        taus.append(tau)
        amounts.append(float(area @ theta))
    raise RuntimeError("coating did not finish")


def blind_formula(a):
    return 1 + 19 * a / 4 + 1.5 * a * a


def open_formula(a):
    return 2 * a + 3 * a * a / 8


def front_depth(tau):
    return (-4 + np.sqrt(16 + 6 * tau)) / 3


# --- geometry: disk exchange from the overlap area of two displaced disks
for sep in (0.3, 0.7, 2.0):
    direct = quad(lambda p: (2 / np.pi) * (np.arccos(p) - p * np.sqrt(1 - p * p))
                  * 2 * p * sep**2 / (sep**2 + p * p) ** 2, 0, 1)[0]
    assert abs(direct - disk_factor(sep)) < 1e-6
g, near, far = exchange(10)
assert np.allclose(g.sum(axis=1) + near + far, 1.0)


# --- transmission of a saturated tube: its slope tests D = d*v/3
def transmission(a):
    g, near, far = exchange(a)
    imp = impingement(g, near, np.zeros(len(near)))
    return disk_factor(a) + 4 * H * far @ imp


w25, w50 = transmission(25), transmission(50)
slope = (1 / w50 - 1 / w25) / 25
assert abs(slope / 0.75 - 1) < 0.03       # finite rings and end effects
series_error = 1 / (1 + 0.75 * 25) / w25 - 1
assert abs(series_error) < 0.08

# --- time-step convergence
coarse, fine = coat(12.5)[0], coat(12.5, step=0.1)[0]
assert abs(coarse / fine - 1) < 0.02

# --- blind and equally fed holes at three aspect ratios
aspects = [12.5, 25.0, 50.0]
blind_runs = [coat(a) for a in aspects]
open_runs = [coat(a, blind=False) for a in aspects]
tb = np.array([q[0] for q in blind_runs])
to = np.array([q[0] for q in open_runs])
gain = tb / to
assert gain[0] < gain[1] < gain[2] < 4
lead_b = np.polyfit(aspects, tb, 2)[0]
lead_o = np.polyfit(aspects, to, 2)[0]
# tolerances: slowly varying end corrections remain at these finite lengths
assert abs(lead_b / 1.5 - 1) < 0.08
assert abs(lead_o / 0.375 - 1) < 0.10
assert abs(lead_b / lead_o / 4 - 1) < 0.08
# the series-resistance formula is itself approximate at the several-percent level
assert abs(tb[2] / blind_formula(50) - 1) < 0.12
assert abs(to[2] / open_formula(50) - 1) < 0.12

# --- cause: independent fronts, each needing only half the length
probe = 500.0
dep_b = np.interp(probe, blind_runs[2][1], blind_runs[2][2])
dep_o = np.interp(probe, open_runs[2][1], open_runs[2][2])
assert abs(dep_o / dep_b / 2 - 1) < 0.02
assert abs(dep_b / 4 / front_depth(probe) - 1) < 0.08
half = coat(25, inert_bottom=True)[0]
assert abs(half / to[2] - 1) < 0.04

# --- conditions: feeding of the far end, and fast surface reaction
unfed = coat(50, blind=False, r=0.0)[0]
assert 0.85 < tb[2] / unfed < 1.05
weak = coat(50, blind=False, r=0.5)[0]
weak_formula = brentq(lambda t: front_depth(t) + front_depth(0.5 * t) - 50, 1, 1e4)
assert abs((tb[2] / weak) / (blind_formula(50) / weak_formula) - 1) < 0.06
slow_gain = coat(12.5, beta=1e-4)[0] / coat(12.5, blind=False, beta=1e-4)[0]
assert 0.98 < slow_gain < 1.05
m, source, _ = setup(50, True, 1.0)
profile = impingement(m, source, np.full(len(source), 0.01))
i1, i2 = 3 * CELLS, 12 * CELLS
depth_sim = 9 / np.log(profile[i1] / profile[i2])
depth_formula = 1 / np.sqrt(3 * 0.01)
assert abs(depth_sim / depth_formula - 1) < 0.15   # long flights, finite range

# --- worked example: TaN half-cycle, rough typical parameters
diameter, length, temp = 2e-6, 100e-6, 500.0
p_prec, p_argon = 0.010 * sc.torr, 1.0 * sc.torr
uptake, beta_ex = 1.5e18, 0.1
mass_u = 180.948 + 5 * (14.007 + 2 * 12.011 + 6 * 1.008)
mass, mass_ar = mass_u * sc.atomic_mass, 39.95 * sc.atomic_mass
kt = sc.k * temp
a_ex = length / diameter
assert abs(a_ex - aspects[2]) < 1e-9
speed = np.sqrt(8 * kt / (np.pi * mass))
flux = p_prec / np.sqrt(2 * np.pi * mass * kt)
density = p_prec / kt
vth = np.sqrt(kt / mass)
flux_direct = density * vth * quad(
    lambda s: s * np.exp(-s * s / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
assert abs(flux_direct / flux - 1) < 1e-8
assert abs(density * speed / 4 / flux - 1) < 1e-8
unit = uptake * np.sqrt(2 * np.pi * mass * kt) / sc.torr   # Torr s per unit tau
d_kn = diameter * speed / 3

# hard-sphere gas diffusion; the factor 4/3 is checked by averaging over speeds
mom = [quad(lambda s: s**(2 + q) * np.exp(-s * s / 2), 0, 20)[0] for q in (1, 3)]
assert abs(mom[1] / (3 * mom[0]) - 4 / 3) < 1e-8
size_prec, size_ar = 0.8e-9, 0.36e-9
sigma = (size_prec + size_ar) / 2
mu = mass * mass_ar / (mass + mass_ar)
v_rel = np.sqrt(8 * kt / (np.pi * mu))
d_gas = kt / (4 / 3 * mu * (p_argon / kt) * np.pi * sigma**2 * v_rel)
hole_fraction, layer, film = 0.01, 0.01, 5e-9
extra = hole_fraction * layer * d_kn / d_gas
sb = coat(a_ex, beta=beta_ex)[0]
so = coat(a_ex, blind=False, beta=beta_ex)[0]
assert 3 < sb / so < 4


def show(label, value, unit_name="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit_name}".rstrip())


print("TESTS (lengths in diameters, tau dimensionless)")
show("Slope of 1/transmission, theory 0.75", slope)
show("Series formula difference from ring-model transmission, aspect 25", 100 * series_error, "%", ".2f")
for a, b, o, q in zip(aspects, tb, to, gain):
    print(f"Aspect {a:g}: tau blind {b:.1f}, open {o:.1f}, gain {q:.3f}")
show("Leading coefficient blind, theory 1.5", lead_b)
show("Leading coefficient open, theory 0.375", lead_o)
show("Ratio of leading coefficients, theory 4", lead_b / lead_o)
show("Deposit open/blind at tau 500, theory 2", dep_o / dep_b)
show("Front depth at tau 500, simulated", dep_b / 4, "diameters")
show("Front depth at tau 500, formula", front_depth(probe), "diameters")
show("tau of half-length hole with inert end, aspect 25", half, "", ".1f")
show("Gain with far end open but unfed, unit sticking only, aspect 50", tb[2] / unfed)
show("Gain with far end at half pressure, simulated", tb[2] / weak)
show("Same gain, finite-length formula", blind_formula(50) / weak_formula)
show("Same gain, leading formula", (1 + np.sqrt(0.5)) ** 2)
show("Gain for sticking 0.0001, aspect 12.5", slow_gain)
show("Penetration depth, sticking 0.01, simulated", depth_sim, "diameters")
show("Penetration depth, sticking 0.01, formula", depth_formula, "diameters")
print("EXAMPLE: TaN half-cycle, rough typical parameters")
show("Diameter", diameter * 1e6, "um")
show("Length", length * 1e6, "um")
show("Aspect ratio", a_ex)
show("Temperature", temp, "K")
show("Precursor pressure", p_prec / sc.torr, "Torr")
show("Argon pressure", p_argon / sc.torr, "Torr")
show("Precursor molar mass", mass_u, "g/mol")
show("Saturation uptake", uptake * 1e-18, "nm^-2")
show("Mean speed", speed, "m/s")
show("Knudsen diffusion coefficient", d_kn * 1e4, "cm2/s")
show("Exposure per unit tau", unit, "Torr s")
for name, t1, t2 in (("leading", 1.5 * a_ex**2, 0.375 * a_ex**2),
                     ("finite formula", blind_formula(a_ex), open_formula(a_ex)),
                     ("simulated, sticking 1", tb[2], to[2]),
                     ("simulated, sticking 0.1", sb, so)):
    print(f"Exposure {name}: blind {t1*unit:.3e}, open {t2*unit:.3e} Torr s, "
          f"gain {t1/t2:.3f}")
show("Leading dosing time blind", 1.5 * a_ex**2 * unit * sc.torr / p_prec, "s")
show("Leading dosing time open", 0.375 * a_ex**2 * unit * sc.torr / p_prec, "s")
print("NEGLECTED EFFECTS")
print(f"Collision diameters: precursor {size_prec*1e9:.2f}, argon {size_ar*1e9:.2f} nm")
show("Gas diffusion coefficient in argon", d_gas * 1e4, "cm2/s")
show("Drag-sum estimate (too low here) of exposure rise from gas collisions in hole", 100 * d_kn / d_gas, "%", ".2f")
print(f"Outside layer {layer*1e3:.0f} mm, hole area fraction {hole_fraction:.2f}")
show("Exposure rise from outside layer, hole uptake only (flat face and layer filling add more), blind", 200 * extra / length, "%", ".2f")
show("Exposure rise from outside layer, hole uptake only (flat face and layer filling add more), open", 400 * extra / length, "%", ".2f")
narrow = (1 / (1 - 2 * film / diameter)) ** 2 - 1
print(f"Exposure rise after a {film*1e9:.0f} nm film: {100*narrow:.2f} %")
show("Stored gas / wall uptake", density * diameter / (4 * uptake), "", ".2e")
show("Penetration depth, sticking 0.1", diameter / np.sqrt(3 * beta_ex) * 1e6, "um")
show("Leading gain if far pressure is 10 % lower", (1 + np.sqrt(0.9)) ** 2)
print("all assertions hold")
```

Output:

```
TESTS (lengths in diameters, tau dimensionless)
Slope of 1/transmission, theory 0.75: 0.7456
Series formula difference from ring-model transmission, aspect 25: 2.83 %
Aspect 12.5: tau blind 284.9, open 81.7, gain 3.487
Aspect 25: tau blind 1035.3, open 279.7, gain 3.702
Aspect 50: tau blind 3929.4, open 1026.1, gain 3.829
Leading coefficient blind, theory 1.5: 1.486
Leading coefficient open, theory 0.375: 0.3738
Ratio of leading coefficients, theory 4: 3.975
Deposit open/blind at tau 500, theory 2: 1.997
Front depth at tau 500, simulated: 17.21 diameters
Front depth at tau 500, formula: 16.97 diameters
tau of half-length hole with inert end, aspect 25: 1015.4
Gain with far end open but unfed, unit sticking only, aspect 50: 0.9355
Gain with far end at half pressure, simulated: 2.79
Same gain, finite-length formula: 2.801
Same gain, leading formula: 2.914
Gain for sticking 0.0001, aspect 12.5: 1.006
Penetration depth, sticking 0.01, simulated: 5.714 diameters
Penetration depth, sticking 0.01, formula: 5.774 diameters
EXAMPLE: TaN half-cycle, rough typical parameters
Diameter: 2 um
Length: 100 um
Aspect ratio: 50
Temperature: 500 K
Precursor pressure: 0.01 Torr
Argon pressure: 1 Torr
Precursor molar mass: 401.3 g/mol
Saturation uptake: 1.5 nm^-2
Mean speed: 162.4 m/s
Knudsen diffusion coefficient: 1.083 cm2/s
Exposure per unit tau: 1.913e-06 Torr s
Exposure leading: blind 7.173e-03, open 1.793e-03 Torr s, gain 4.000
Exposure finite formula: blind 7.629e-03, open 1.985e-03 Torr s, gain 3.844
Exposure simulated, sticking 1: blind 7.516e-03, open 1.963e-03 Torr s, gain 3.829
Exposure simulated, sticking 0.1: blind 7.543e-03, open 2.003e-03 Torr s, gain 3.767
Leading dosing time blind: 0.7173 s
Leading dosing time open: 0.1793 s
NEGLECTED EFFECTS
Collision diameters: precursor 0.80, argon 0.36 nm
Gas diffusion coefficient in argon: 77.89 cm2/s
Drag-sum estimate (too low here) of exposure rise from gas collisions in hole: 1.39 %
Outside layer 10 mm, hole area fraction 0.01
Exposure rise from outside layer, hole uptake only (flat face and layer filling add more), blind: 2.78 %
Exposure rise from outside layer, hole uptake only (flat face and layer filling add more), open: 5.56 %
Exposure rise after a 5 nm film: 1.01 %
Stored gas / wall uptake: 6.44e-05
Penetration depth, sticking 0.1: 3.651 um
Leading gain if far pressure is 10 % lower: 3.797
all assertions hold
```
